# Testing the claimed Thomas-Fermi lower bound on non-interacting kinetic energy: verification in Python

```python
# Is Thomas-Fermi a lower bound to the non-interacting kinetic energy Ts?  Hartree atomic units.
# T_TF = C_d s^(-2/d) int n^(1+2/d)  (d dimensions, s spin states), T_W = (1/8) int |grad n|^2/n.
# Under test:
#  * gas in v = V cos(qx), eta = q/(2 kF), dn = a cos(qx): dTs = a^2/(4 N0 F_d), dT_TF = a^2/(4 N0),
#    N0 = d n/kF^2, F_d = normalised Lindhard function; Ts < T_TF where F_d > 1 (d = 1 only).
#  * one orbital in v = -lam(lam+1)/2 sech^2 x (d=1) and phi ~ sech r (d=2): Ts < T_TF.
#  * Lieb-Thirring bound (Rumin's method): Ts >= R_d T_TF, R_d = d/(d+4) I_d^(-1-2/d),
#    I_d = 2 pi d/((d+2)^2 sin(2 pi/(d+2))).
import numpy as np
import sympy as sp
from math import gamma, lgamma, ceil, factorial
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.linalg import solve_banded
from scipy.special import eval_hermite
from scipy.constants import physical_constants
from pyscf import gto, dft, scf, lib

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
pi = np.pi
EV = physical_constants['Hartree energy in eV'][0]

def ball(d): return pi**(d/2)/gamma(d/2 + 1)
def c_tf(d, s=1): return 2*pi**2*d/(d + 2)*(s*ball(d))**(-2/d)
def i_const(d): return 2*pi*d/((d + 2)**2*np.sin(2*pi/(d + 2)))
def r_bound(d): return d/(d + 4)*i_const(d)**(-1 - 2/d)
def lindhard(d, e):
    lg = np.log(abs((1 + e)/(1 - e)))
    if d == 1: return lg/(2*e)
    if d == 2: return 1.0 if e < 1 else 1 - np.sqrt(1 - 1/e**2)
    return 0.5 + (1 - e*e)/(4*e)*lg

assert abs(c_tf(3, 2) - 0.3*(3*pi**2)**(2/3)) < 1e-12
print(f"hartree = {EV:.4f} eV")
print(f"C_1, C_2, C_3 (s=1) = {c_tf(1):.5f}, {c_tf(2):.5f}, {c_tf(3):.5f}; C_3 (s=2) = {c_tf(3,2):.5f} a.u.")

# ---- modulated gas from exact bands; transverse motion integrated analytically ----
def modulated_gas(d, q, V):
    G = np.arange(-8, 9); m = d - 1
    def bands(k):
        kin = 0.5*(k + G*q)**2
        H = np.diag(kin) + 0.5*V*(np.eye(17, k=1) + np.eye(17, k=-1))
        e, c = np.linalg.eigh(H)
        return kin, e, c
    kb = abs((1 + q/2) % q - q/2)              # reduced image of the largest occupied k_x = 1
    mu = bands(kb)[1][ceil(2/q) - 1]
    x = np.arange(64)*2*pi/q/64
    pw = np.exp(1j*q*np.outer(x, G))
    s, w = np.polynomial.legendre.leggauss(60); s = (s + 1)/2; w = w/2
    n = np.zeros(64); T = 0.0
    for end in (0.0, q/2):
        for si, wi in zip(s, w):
            k = kb + (end - kb)*si**2; wk = wi*2*si*abs(end - kb)/pi
            occ = int(np.sum(abs(k + G*q) < 1))
            if occ == 0: continue
            kin, e, c = bands(k)
            left = np.clip(mu - e[:occ], 0, None)
            wt = ball(m)*(2*left)**(m/2)/(2*pi)**m
            n += wk*(abs(pw @ c[:, :occ])**2) @ wt
            T += wk*np.sum(wt*(kin @ c[:, :occ]**2 + left*m/(m + 2)))
    nb = n.mean(); kF = 2*pi*(nb/ball(d))**(1/d)
    dn = np.fft.ifft(1j*q*np.fft.fftfreq(64, 1/64)*np.fft.fft(n)).real
    return dict(n=nb, kF=kF, eta=q/(2*kF), N0=d*nb/kF**2, a=2*np.mean(n*np.cos(q*x)), Ts=T,
                T0=c_tf(d)*nb**(1 + 2/d), TF=c_tf(d)*np.mean(n**(1 + 2/d)), TW=np.mean(dn**2/n)/8)

eta_star = brentq(lambda e: lindhard(1, e) - 1, 1.01, 3, xtol=1e-14)
assert abs(eta_star - 1/np.tanh(eta_star)) < 1e-10
print(f"eta* where F_1 = 1: {eta_star:.5f}")
Vs = 0.005
print(f"dTs/dT_TF from bands at V = {Vs} hartree, (1/F_d in brackets), d = 1, 2, 3:")
for eta in (0.3, 0.6, 0.9, 1.1, 1.5):
    row = f" eta={eta}:"
    for d in (1, 2, 3):
        g = modulated_gas(d, 2*eta, Vs); F = lindhard(d, g['eta']); unit = g['a']**2/(4*g['N0'])
        tol = 2e-3                             # allowed relative deviation from second order at V = Vs
        assert abs(g['a']/(-g['N0']*F*Vs) - 1) < tol
        assert abs((g['Ts'] - g['T0'])*F/unit - 1) < tol
        assert abs((g['TF'] - g['T0'])/unit - 1) < tol
        assert abs(g['TW']/(unit*d*g['eta']**2) - 1) < tol
        if d == 1: assert (g['Ts'] < g['TF']) == (eta < eta_star)
        if d == 3: assert g['Ts'] > g['TF']
        row += f" {(g['Ts']-g['T0'])/(g['TF']-g['T0']):.4f} ({1/F:.4f})"
    print(row)
def residual(V):
    g = modulated_gas(1, 1.2, V)
    return (g['Ts'] - g['T0'])*4*g['N0']*lindhard(1, g['eta'])/g['a']**2 - 1
growth = residual(0.02)/residual(0.01)
assert 3.5 < growth < 4.5
print(f"relative residual growth on doubling V (0.01 to 0.02 hartree): {growth:.3f}")
mm = np.arange(1, 400)
for e in (0.2, 0.7, 0.9):
    assert abs(lindhard(1, e) - 1 - np.sum(e**(2*mm)/(2*mm + 1))) < 1e-12
    assert abs(lindhard(3, e) - 1 + np.sum(e**(2*mm)/(4*mm**2 - 1))) < 1e-12
    assert abs(lindhard(3, 1/e) - np.sum(e**(2*mm)/(4*mm**2 - 1))) < 1e-12
h = sp.symbols('h', positive=True)
lgs = sp.series(sp.log(1 + h) - sp.log(1 - h), h, 0, 7).removeO()
F1s = sp.expand(lgs/(2*h)); F3s = sp.expand(sp.Rational(1, 2) + (1 - h**2)*lgs/(4*h))
g1 = sp.series(1/F1s, h, 0, 4).removeO().coeff(h, 2)
g3 = sp.series(1/F3s, h, 0, 4).removeO().coeff(h, 2)/3
assert g1 == -sp.Rational(1, 3) and g3 == sp.Rational(1, 9)
print(f"gradient coefficient of T_W: d=1 {g1}, d=3 {g3}")

qx, Vx = 1.2, 0.1
print(f"example gas: q = {qx} 1/bohr, V = {Vx} hartree, largest k_x = 1 1/bohr")
for d in (1, 3):
    g = modulated_gas(d, qx, Vx); F = lindhard(d, g['eta']); unit = g['a']**2/(4*g['N0'])
    assert abs((g['Ts'] - g['T0'])*F/unit - 1) < 0.05
    assert (g['Ts'] < g['TF']) == (d == 1)
    assert g['Ts'] > max(g['TW'], r_bound(d)*g['TF'])
    u = f"hartree/bohr^{d}"
    print(f" d={d}: n = {g['n']:.6f}, a = {g['a']:.6f} 1/bohr^{d}; kF = {g['kF']:.5f} 1/bohr")
    print(f" d={d}: eta = {g['eta']:.5f}, F = {F:.5f}, N0 = {g['N0']:.6f} 1/(hartree bohr^{d})")
    print(f" d={d}: T0 = {g['T0']:.7f}, Ts = {g['Ts']:.7f}, T_TF = {g['TF']:.7f}, T_W = {g['TW']:.7f} {u}")
    print(f" d={d}: dTs = {g['Ts']-g['T0']:.4e} (2nd order {unit/F:.4e}), dT_TF = {g['TF']-g['T0']:.4e} ({unit:.4e}) {u}")
    print(f" d={d}: Ts - T_TF = {g['Ts']-g['TF']:.4e} {u} = {(g['Ts']-g['TF'])/g['n']*EV*1e3:.3f} meV/electron")

# ---- one orbital in the sech^2 well: sinc-grid diagonalisation against closed forms ----
def J(s): return np.sqrt(pi)*np.exp(lgamma(s/2) - lgamma((s + 1)/2))
def well(lam): return lam**2/(2*(2*lam + 1)), pi**2/6*J(6*lam)/J(2*lam)**3
dx = 0.2; idx = np.arange(-300, 301); xg = idx*dx
D = idx[:, None] - idx[None, :]
K = np.where(D == 0, pi**2/6, (-1.0)**D/np.where(D == 0, 1, D)**2)/dx**2
for lam in (0.25, 0.5, 1.0):
    e, c = np.linalg.eigh(K + np.diag(-lam*(lam + 1)/2/np.cosh(xg)**2))
    ts = c[:, 0] @ K @ c[:, 0]; tf = c_tf(1)*dx*np.sum((c[:, 0]**2/dx)**3)
    assert abs(ts/well(lam)[0] - 1) < 1e-7 and abs(tf/well(lam)[1] - 1) < 1e-7 and ts < tf
    print(f"well lam={lam}: depth {lam*(lam+1)/2:.5f}, E = {e[0]:.5f}, Ts = {ts:.6f}, T_TF = {tf:.6f} hartree, ratio {ts/tf:.5f}")
    if lam == 0.5:
        assert np.sum(e < 0) == 1 and abs(ts/tf - 0.75) < 1e-7
        print(f" lam=0.5 in eV: Ts = {ts*EV:.4f}, T_TF = {tf*EV:.4f}")
lo = well(1e-6)[0]/well(1e-6)[1]; hi = well(1e5)[0]/well(1e5)[1]
assert abs(lo - 9/pi**2) < 1e-4 and abs(hi - 3*np.sqrt(3)/(2*pi)) < 1e-4
print(f"well ratio limits: lam->0 {lo:.4f}, lam->inf {hi:.4f}")

def orbital_ratio(d, grad, norm, power): return 0.5*grad*norm**(2/d)/(c_tf(d)*power)
rad = lambda f: 2*pi*quad(lambda r: r*f(r), 0, 40, limit=200)[0]
r2 = orbital_ratio(2, rad(lambda r: (np.tanh(r)/np.cosh(r))**2), rad(lambda r: np.cosh(r)**-2),
                   rad(lambda r: np.cosh(r)**-4))
l2 = np.log(2)
assert abs(r2 - l2*(l2/3 + 1/6)/(2*l2/3 - 1/6)) < 1e-8 and r2 < 1
print(f"d=2, phi ~ sech r: Ts/T_TF = {r2:.5f}")

def best_orbital(d, hh=0.005, N=5000):       # -lap u + u = u^(1+4/d), Petviashvili iteration
    r = (np.arange(N) + 0.5)*hh; W = d*ball(d)*r**(d - 1)*hh
    face = d*ball(d)*((np.arange(N) + 1)*hh)**(d - 1)/hh
    ab = np.zeros((3, N)); ab[1] = W + face; ab[1, 1:] += face[:-1]
    ab[0, 1:] = -face[:-1]; ab[2, :-1] = -face[:-1]
    grad = lambda u: np.sum(face*np.diff(np.append(u, 0.0))**2)
    ratio = lambda u: orbital_ratio(d, grad(u), W @ u**2, W @ u**(2 + 4/d))
    p = 1 + 4/d; u = np.exp(-r**2/2); gauss = ratio(u)
    for _ in range(300):
        M = (grad(u) + W @ u**2)/(W @ u**(p + 1))
        u = M**(p/(p - 1))*solve_banded((1, 1), ab, W*u**p)
    assert abs(M - 1) < 1e-8
    return ratio(u), gauss
opt = {d: best_orbital(d) for d in (1, 2, 3)}
assert abs(opt[1][0] - 0.75) < 2e-4          # second-order finite differences
assert opt[2][0] < r2 and abs(opt[2][1] - 1) < 2e-4 and 1 < opt[3][0] < opt[3][1]
for d in (1, 2, 3):
    print(f"one orbital d={d}: optimal Ts/T_TF = {opt[d][0]:.4f}, Gaussian {opt[d][1]:.4f}")

# ---- constants of the bound by quadrature, for f = 1/(1+t^b) rescaled to int f^2 = 1 ----
y = np.arange(-60, 80, 0.05); t = np.exp(y)
def rumin(d, b):
    norm = 0.05*np.sum(t/(1 + t**b)**2)
    A = norm**(d/2)*d/2*0.05*np.sum((t**b/(1 + t**b))**2*t**(-d/2))
    return A, local_bound(d, A)
def local_bound(d, A):                        # bound at unit density divided by C_d
    cc = ball(d)*A/(2*pi)**d
    return 0.5*quad(lambda E: (1 - np.sqrt(cc*E**(d/2)))**2, 0, cc**(-2/d), epsabs=1e-12)[0]/c_tf(d)
for d in (1, 2, 3):
    a = 1 + d/2; A, R = rumin(d, a)
    assert abs(A - i_const(d)**a) < 1e-8 and abs(R - r_bound(d)) < 1e-7
    assert abs(local_bound(d, 1.0) - d/(d + 4)) < 1e-7
    assert rumin(d, a - 0.3)[1] < R and rumin(d, a + 0.3)[1] < R and R < opt[d][0]
    print(f"d={d}: step f {local_bound(d,1.0):.4f}, I = {i_const(d):.5f}, A = {A:.5f}, R = {R:.4f}")
print(f"R_3 C_3 (s=2) = {r_bound(3)*c_tf(3,2):.4f} a.u.")

# ---- each step of the proof on ten oscillator orbitals (d=1, omega=1) ----
No, M, L = 10, 1024, 80.0
x = (np.arange(M) - M/2)*L/M; hx = L/M
phi = np.array([eval_hermite(j, x)*np.exp(-x*x/2)/np.sqrt(2.0**j*factorial(j)*np.sqrt(pi)) for j in range(No)])
ph = np.fft.fft(phi, axis=1); p3 = abs(2*pi*np.fft.fftfreq(M, hx))**3
mu1 = i_const(1)**1.5
split = lambda E: p3/(p3 + mu1*E**1.5)        # f(E/p^2)
occp = np.sum(abs(ph)**2, axis=0)*hx/M
Tlayer = 0.5*sum(0.1*E*np.sum(split(E)**2*occp) for E in np.exp(np.arange(-25, 16, 0.1)))
assert abs(Tlayer/(No**2/4) - 1) < 1e-7
dens = np.sum(phi**2, axis=0); worst = 0.0
for E in np.geomspace(0.5, 200, 40):
    high = np.sum(abs(np.fft.ifft(ph*split(E), axis=1))**2, axis=0)
    low = np.sum(abs(np.fft.ifft(ph*(1 - split(E)), axis=1))**2, axis=0)
    assert np.all(np.sqrt(dens) <= np.sqrt(high) + np.sqrt(low) + 1e-12)
    worst = max(worst, low.max()/(ball(1)*mu1*np.sqrt(E)/(2*pi)))
assert 0.9 < worst < 1 + 1e-4                 # Bessel cap holds and is nearly reached
tf10 = c_tf(1)*hx*np.sum(dens**3)
assert Tlayer > r_bound(1)*tf10
print(f"oscillator N={No}: Ts = {Tlayer:.5f}, T_TF = {tf10:.5f} hartree, ratio {Tlayer/tf10:.5f}")
print(f" largest n_low / Bessel cap = {worst:.4f}")

# ---- atoms, LDA (Slater + VWN) / cc-pVTZ ----
print("atoms LDA/cc-pVTZ, hartree:")
for atom in ('He', 'Be', 'Ne'):
    mol = gto.M(atom=f'{atom} 0 0 0', basis='cc-pvtz', verbose=0)
    mf = dft.RKS(mol); mf.xc = 'lda,vwn'; mf.grids.level = 4; mf.kernel()
    assert mf.converged
    ts = np.einsum('ij,ji', mf.make_rdm1(), mol.intor('int1e_kin'))
    w = mf.grids.weights
    orb = dft.numint.eval_ao(mol, mf.grids.coords, deriv=1) @ mf.mo_coeff[:, mf.mo_occ > 0]
    rho = 2*np.sum(orb[0]**2, axis=1)
    gr = 4*np.sum(orb[0]*orb[1:4], axis=2)
    assert abs(w @ np.sum(orb[1:4]**2, axis=(0, 2))/ts - 1) < 1e-5
    ok = rho > 1e-30
    tw = w[ok] @ (np.sum(gr**2, axis=0)[ok]/rho[ok])/8
    tf = c_tf(3, 2)*w @ rho**(5/3)
    assert ts > tf > r_bound(3)*tf and ts > tw*(1 - 1e-5)
    if atom == 'He': assert abs(tw/ts - 1) < 1e-5
    print(f" {atom}: T = {ts:.4f}, T_TF = {tf:.4f}, T_W = {tw:.4f}, R_3 T_TF = {r_bound(3)*tf:.4f}, T/T_TF = {ts/tf:.4f}")

print("done: every assertion held")
```

It prints:

```
hartree = 27.2114 eV
C_1, C_2, C_3 (s=1) = 1.64493, 3.14159, 4.55780; C_3 (s=2) = 2.87123 a.u.
eta* where F_1 = 1: 1.19968
dTs/dT_TF from bands at V = 0.005 hartree, (1/F_d in brackets), d = 1, 2, 3:
 eta=0.3: 0.9692 (0.9692) 1.0000 (1.0000) 1.0315 (1.0315)
 eta=0.6: 0.8656 (0.8656) 1.0000 (1.0000) 1.1498 (1.1498)
 eta=0.9: 0.6113 (0.6113) 1.0000 (1.0000) 1.5257 (1.5257)
 eta=1.1: 0.7226 (0.7226) 1.7142 (1.7142) 2.8195 (2.8195)
 eta=1.5: 1.8640 (1.8640) 3.9271 (3.9271) 6.0717 (6.0717)
relative residual growth on doubling V (0.01 to 0.02 hartree): 3.997
gradient coefficient of T_W: d=1 -1/3, d=3 1/9
example gas: q = 1.2 1/bohr, V = 0.1 hartree, largest k_x = 1 1/bohr
 d=1: n = 0.318310, a = -0.036465 1/bohr^1; kF = 1.00000 1/bohr
 d=1: eta = 0.60000, F = 1.15525, N0 = 0.318310 1/(hartree bohr^1)
 d=1: T0 = 0.0530516, Ts = 0.0539595, T_TF = 0.0540966, T_W = 0.0003767 hartree/bohr^1
 d=1: dTs = 9.0781e-04 (2nd order 9.0399e-04), dT_TF = 1.0449e-03 (1.0443e-03) hartree/bohr^1
 d=1: Ts - T_TF = -1.3713e-04 hartree/bohr^1 = -11.723 meV/electron
 d=3: n = 0.017225, a = -0.004416 1/bohr^3; kF = 1.00664 1/bohr
 d=3: eta = 0.59604, F = 0.87155, N0 = 0.050997 1/(hartree bohr^3)
 d=3: T0 = 0.0052365, Ts = 0.0053465, T_TF = 0.0053323, T_W = 0.0001026 hartree/bohr^3
 d=3: dTs = 1.1005e-04 (2nd order 1.0970e-04), dT_TF = 9.5798e-05 (9.5605e-05) hartree/bohr^3
 d=3: Ts - T_TF = 1.4250e-05 hartree/bohr^3 = 22.510 meV/electron
well lam=0.25: depth 0.15625, E = -0.03125, Ts = 0.020833, T_TF = 0.027332 hartree, ratio 0.76224
well lam=0.5: depth 0.37500, E = -0.12500, Ts = 0.062500, T_TF = 0.083333 hartree, ratio 0.75000
 lam=0.5 in eV: Ts = 1.7007, T_TF = 2.2676
well lam=1.0: depth 1.00000, E = -0.50000, Ts = 0.166667, T_TF = 0.219325 hartree, ratio 0.75991
well ratio limits: lam->0 0.9119, lam->inf 0.8270
d=2, phi ~ sech r: Ts/T_TF = 0.93313
one orbital d=1: optimal Ts/T_TF = 0.7500, Gaussian 0.8270
one orbital d=2: optimal Ts/T_TF = 0.9311, Gaussian 1.0000
one orbital d=3: optimal Ts/T_TF = 1.0508, Gaussian 1.1123
d=1: step f 0.2000, I = 0.80613, A = 0.72379, R = 0.3818
d=2: step f 0.3333, I = 0.78540, A = 0.61685, R = 0.5404
d=3: step f 0.4286, I = 0.79278, A = 0.55961, R = 0.6311
R_3 C_3 (s=2) = 1.8120 a.u.
oscillator N=10: Ts = 25.00000, T_TF = 25.14618 hartree, ratio 0.99419
 largest n_low / Bessel cap = 0.9996
atoms LDA/cc-pVTZ, hartree:
 He: T = 2.7698, T_TF = 2.4600, T_W = 2.7698, R_3 T_TF = 1.5525, T/T_TF = 1.1260
 Be: T = 14.3280, T_TF = 12.8806, T_W = 13.3891, R_3 T_TF = 8.1289, T/T_TF = 1.1124
 Ne: T = 127.8026, T_TF = 116.8965, T_W = 89.5769, R_3 T_TF = 73.7735, T/T_TF = 1.0933
done: every assertion held
```
